**Arrhenius slope of the intrinsic density of silicon with a Varshni gap**

The program tests the relation $E_A=E_g-T\,dE_g/dT=E_0+\alpha\beta T^2/(T+\beta)^2$. Here $E_A$ is minus the slope of $\ln(n_i^2/T^3)$ against $1/kT$, $n_i$ is the intrinsic density, $E_g$ is the gap, and $E_0$, $\alpha$, $\beta$ are its Varshni parameters. The density is found from charge neutrality with Fermi–Dirac integrals, and its numerical slope is asserted to match the formula at six temperatures from 30 to 500 K. At 300 K the output gives a slope of 1.2009 eV and a gap of 1.1245 eV; with the gap frozen, the slope equals the gap. Further assertions cover the Arrhenius intercept, the two-point slope between 290 and 310 K, and the slopes obtained without division by a power of temperature. A six-band valence model, checked against its band-edge masses and an isotropic limit, and a non-parabolic conduction band together raise the slope to about 1.211 eV. The program also prints the sizes of a varying transverse electron mass, a 5% error in the gap derivative and the Fermi–Dirac correction.

## Numerical check

```python
"""
Result under test: for intrinsic silicon with n_i^2 = C T^3 exp(-Eg(T)/kT)
and the Varshni gap Eg = E0 - alpha T^2/(T + beta), the local slope
    E_A = -d ln(n_i^2/T^3) / d(1/kT)
equals Eg - T dEg/dT = E0 + alpha beta T^2/(T + beta)^2,
about 1.20 eV at 300 K, whereas Eg(300 K) is about 1.12 eV.
Symbols: n_i intrinsic density, k Boltzmann constant, T temperature,
C constant set by the density-of-states masses of electrons and holes.
Energies are in eV, densities in m^-3 unless a label says otherwise.
"""
import numpy as np
from scipy.constants import hbar, m_e, e, k as k_joule
from scipy.optimize import brentq

K = k_joule / e
E0, ALPHA, BETA = 1.17, 4.73e-4, 636.0
MASS_C, MASS_V = 1.08, 1.10       # rough density-of-states masses / m_e
T0 = 300.0


def gap(T):
    return E0 - ALPHA * T**2 / (T + BETA)


def gap_derivative(T):
    return -ALPHA * T * (T + 2 * BETA) / (T + BETA)**2


def slope_formula(T):
    return E0 + ALPHA * BETA * T**2 / (T + BETA)**2


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


U, WU = gauss(0.0, 7.0, 100)      # U^2 is band energy divided by kT


def carrier_density(eta, mass, T):
    """Fermi-Dirac density of a parabolic band; eta is reduced level."""
    pref = (2 * mass * m_e * k_joule * T / hbar**2)**1.5 / (2 * np.pi**2)
    return pref * np.sum(WU * 2 * U**2 / (1 + np.exp(U**2 - eta)))


def log_ni_squared(T, gap_function=gap):
    """Solve charge neutrality, then return ln(n p)."""
    g = gap_function(T) / (K * T)

    def imbalance(eta):
        return (np.log(carrier_density(eta, MASS_C, T))
                - np.log(carrier_density(-g - eta, MASS_V, T)))

    eta = brentq(imbalance, -g, 0.0, xtol=1e-12)
    return (np.log(carrier_density(eta, MASS_C, T))
            + np.log(carrier_density(-g - eta, MASS_V, T)))


def numerical_slope(T, power=3, gap_function=gap, factor=1.0):
    """Central difference in 1/kT of factor*ln(n_i^2) - power*ln(T)."""
    x, rel = 1 / (K * T), 1e-3
    vals = []
    for xx in (x * (1 - rel), x * (1 + rel)):
        TT = 1 / (K * xx)
        vals.append(factor * log_ni_squared(TT, gap_function)
                    - power * np.log(TT))
    return -(vals[1] - vals[0]) / (2 * rel * x)


# Gap derivative and local slope against finite differences
h = 0.01
fd_gap = (gap(T0 + h) - gap(T0 - h)) / (2 * h)
assert abs(fd_gap - gap_derivative(T0)) < 1e-10
temperatures = [30.0, 100.0, 200.0, 300.0, 400.0, 500.0]
slopes = [numerical_slope(T) for T in temperatures]
for T, s in zip(temperatures, slopes):
    assert abs(s - slope_formula(T)) < 2e-6
    assert abs(s - (gap(T) - T * gap_derivative(T))) < 2e-6
slope300 = numerical_slope(T0)
assert round(slope300, 2) == 1.20 and round(gap(T0), 2) == 1.12

# Only a temperature-independent gap gives the gap itself as slope
frozen = numerical_slope(T0, gap_function=lambda T: gap(T0))
assert abs(frozen - gap(T0)) < 2e-6
undivided = numerical_slope(T0, power=0)
assert abs(undivided - slope_formula(T0) - 3 * K * T0) < 2e-6
single = numerical_slope(T0, power=0, factor=0.5)
assert abs(single - 0.5 * (slope_formula(T0) + 3 * K * T0)) < 2e-6

# Arrhenius intercept and Boltzmann prefactor
C = (4 * (k_joule / (2 * np.pi * hbar**2))**3
     * (MASS_C * MASS_V * m_e**2)**1.5)
log_y300 = log_ni_squared(T0) - 3 * np.log(T0)
assert abs(log_y300 - (np.log(C) - gap(T0) / (K * T0))) < 1e-8
intercept = log_y300 + slope300 / (K * T0)
excess = intercept - np.log(C)
assert abs(excess + gap_derivative(T0) / K) < 1e-4

# Two-temperature evaluation
T1, T2 = 290.0, 310.0
L1, L2 = log_ni_squared(T1), log_ni_squared(T2)
y1, y2 = L1 - 3 * np.log(T1), L2 - 3 * np.log(T2)
dx = 1 / (K * T1) - 1 / (K * T2)
chord = (y2 - y1) / dx
chord_formula = (gap(T1) * T2 - gap(T2) * T1) / (T2 - T1)
assert abs(chord - chord_formula) < 1e-7

# Six-band valence model: hole energies measured downwards from the edge
G1, G2, G3, SPLIT = 4.285, 0.339, 1.446, 0.044   # rough silicon values
HB = hbar**2 / (2 * m_e * e) * 1e20              # eV angstrom^2


def hole_energies(kv, g1, g2, g3, split):
    H3 = np.zeros((len(kv), 3, 3), complex)
    k2 = np.sum(kv**2, axis=1)
    for i in range(3):
        for j in range(3):
            H3[:, i, j] = 6 * g3 * kv[:, i] * kv[:, j]
        H3[:, i, i] = (g1 - 2 * g2) * k2 + 6 * g2 * kv[:, i]**2
    H = np.zeros((len(kv), 6, 6), complex)
    H[:, :3, :3] = HB * H3
    H[:, 3:, 3:] = HB * H3
    eps = np.zeros((3, 3, 3))
    for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
        eps[a, b, c], eps[a, c, b] = 1, -1
    pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                      [[1, 0], [0, -1]]])
    LS = sum(np.kron(pauli[i], -1j * eps[i]) for i in range(3))
    H += -(split / 3) * (LS - np.eye(6))
    return np.linalg.eigvalsh(H)


def valence_grid(nc, nphi, params):
    """Energies and weights over all directions, using cubic symmetry."""
    t, wt = gauss(0, 1, 90)
    c, wc = gauss(0, 1, nc)
    p, wp = gauss(0, np.pi / 4, nphi)
    t, c, p = (a.ravel() for a in np.meshgrid(t, c, p, indexing="ij"))
    w = (wt[:, None, None] * wc[None, :, None] * wp[None, None, :]).ravel()
    kmax = 1.2
    kr, s = kmax * t**2, np.sqrt(1 - c**2)
    kv = np.column_stack((kr * s * np.cos(p), kr * s * np.sin(p), kr * c))
    weight = 16 / (2 * np.pi)**3 * w * kr**2 * 2 * kmax * t
    return hole_energies(kv, *params), weight


def valence_sums(grid, T):
    energies, weight = grid
    b = np.exp(-energies / (K * T))
    N = np.sum(weight[:, None] * b)
    return N, np.sum(weight[:, None] * b * energies) / N


# Known band-edge masses and an isotropic density check the valence code
kz = 1e-3
edge = hole_energies(np.array([[0, 0, kz]]), G1, G2, G3, SPLIT)[0]
expected = np.array([G1 - 2 * G2] * 2 + [G1 + 2 * G2] * 2)
assert np.allclose(edge[:4] / (HB * kz**2), expected, rtol=1e-3)
N_iso, E_iso = valence_sums(valence_grid(8, 5, (G1, 0, 0, 0)), T0)
assert abs(N_iso / (6 * (K * T0 / (4 * np.pi * HB * G1))**1.5) - 1) < 1e-6
assert abs(E_iso - 1.5 * K * T0) < 1e-7

params = (G1, G2, G3, SPLIT)
grid = valence_grid(20, 12, params)
Nv, mean_hole = valence_sums(grid, T0)
hole_shift = mean_hole - 1.5 * K * T0
coarse_mean = valence_sums(valence_grid(14, 8, params), T0)[1]
assert abs(coarse_mean - mean_hole) < 3e-4   # angular-grid convergence
x0, rel = 1 / (K * T0), 1e-3
logs = []
for xx in (x0 * (1 - rel), x0 * (1 + rel)):
    TT = 1 / (K * xx)
    logs.append(np.log(valence_sums(grid, TT)[0] / TT**1.5))
assert abs(-(logs[1] - logs[0]) / (2 * rel * x0) - hole_shift) < 1e-6
hole_mass = (Nv / 2)**(2 / 3) * 4 * np.pi * HB / (K * T0)

# Other neglected effects
NONPAR = 0.5                                   # rough value, 1/eV
energy = K * T0 * U**2
dos_weight = (WU * 2 * U**2 * np.sqrt(1 + NONPAR * energy)
              * (1 + 2 * NONPAR * energy) * np.exp(-U**2))
electron_shift = (np.sum(dos_weight * energy) / np.sum(dos_weight)
                  - 1.5 * K * T0)
mass_size = K * T0 * abs(T0 * gap_derivative(T0) / gap(T0))
derivative_size = 0.05 * T0 * abs(gap_derivative(T0))
degeneracy = np.exp(-gap(T0) / (2 * K * T0)) / 2**1.5
corrected = slope300 + hole_shift + electron_shift
assert abs(corrected - slope300) < slope300 - gap(T0)

print(f"Varshni E0 = {E0:.3f} eV")
print(f"Varshni alpha = {ALPHA:.3e} eV/K")
print(f"Varshni beta = {BETA:.0f} K")
print(f"Electron, hole DOS masses = {MASS_C:.2f}, {MASS_V:.2f} m_e")
print(f"Boltzmann constant = {K:.6e} eV/K")
print(f"kT at 300 K = {K*T0:.6f} eV")
print(f"Gap at 300 K = {gap(T0):.5f} eV")
print(f"Gap derivative at 300 K = {gap_derivative(T0):.5e} eV/K")
print(f"-T dEg/dT at 300 K = {-T0*gap_derivative(T0):.5f} eV")
print(f"Slope minus E0 at 300 K = {slope_formula(T0)-E0:.5f} eV")
print(f"Slope at 300 K, formula = {slope_formula(T0):.5f} eV")
print(f"Slope at 300 K, from neutrality = {slope300:.5f} eV")
print(f"Slope at 300 K = {slope300*e:.5e} J")
for T, s in zip(temperatures, slopes):
    print(f"T = {T:.0f} K: gap {gap(T):.5f} eV, slope {s:.5f} eV")
print(f"Slope with gap frozen at 300 K value = {frozen:.5f} eV")
print(f"Slope of ln(n_i^2), no T^3 division = {undivided:.5f} eV")
print(f"Slope of ln(n_i), no T division = {single:.5f} eV")
print(f"Excess of Arrhenius intercept = {excess:.4f} (no unit)")
print(f"Apparent prefactor / true C = {np.exp(excess):.2f} (no unit)")
for T, L in ((T1, L1), (T0, log_ni_squared(T0)), (T2, L2)):
    print(f"n_i at {T:.0f} K = {np.exp(L/2)*1e-6:.5e} cm^-3")
print(f"Gap at 290 K = {gap(T1):.6f} eV")
print(f"Gap at 310 K = {gap(T2):.6f} eV")
print(f"n_i^2/T^3 at 290 K = {np.exp(y1)*1e-12:.5e} cm^-6 K^-3")
print(f"n_i^2/T^3 at 310 K = {np.exp(y2)*1e-12:.5e} cm^-6 K^-3")
print(f"Log ratio of n_i^2/T^3, 310 to 290 K = {y2-y1:.5f} (no unit)")
print(f"1/kT difference, 290 minus 310 K = {dx:.5f} 1/eV")
print(f"Two-point slope, 290 to 310 K = {chord:.5f} eV")
print(f"Luttinger parameters = {G1:.3f}, {G2:.3f}, {G3:.3f} (no unit)")
print(f"Spin-orbit splitting = {SPLIT*1e3:.0f} meV")
print(f"Hole DOS mass in six-band model, 300 K = {hole_mass:.3f} m_e")
print(f"Mean hole energy in six-band model = {mean_hole*1e3:.2f} meV")
print(f"Slope shift, hole bands = {hole_shift*1e3:.2f} meV")
print(f"Electron non-parabolicity = {NONPAR:.1f} 1/eV")
print(f"Slope shift, electron bands = {electron_shift*1e3:.2f} meV")
print(f"Size, transverse mass following gap = {mass_size*1e3:.2f} meV")
print(f"Size, 5% error of dEg/dT = {derivative_size*1e3:.2f} meV")
print(f"Relative Fermi-Dirac correction = {degeneracy:.1e} (no unit)")
print(f"Slope with both band shifts = {corrected:.4f} eV")
print("success")
```

It prints:

```
Varshni E0 = 1.170 eV
Varshni alpha = 4.730e-04 eV/K
Varshni beta = 636 K
Electron, hole DOS masses = 1.08, 1.10 m_e
Boltzmann constant = 8.617333e-05 eV/K
kT at 300 K = 0.025852 eV
Gap at 300 K = 1.12452 eV
Gap derivative at 300 K = -2.54615e-04 eV/K
-T dEg/dT at 300 K = 0.07638 eV
Slope minus E0 at 300 K = 0.03090 eV
Slope at 300 K, formula = 1.20090 eV
Slope at 300 K, from neutrality = 1.20090 eV
Slope at 300 K = 1.92406e-19 J
T = 30 K: gap 1.16936 eV, slope 1.17061 eV
T = 100 K: gap 1.16357 eV, slope 1.17555 eV
T = 200 K: gap 1.14737 eV, slope 1.18722 eV
T = 300 K: gap 1.12452 eV, slope 1.20090 eV
T = 400 K: gap 1.09695 eV, slope 1.21485 eV
T = 500 K: gap 1.06591 eV, slope 1.22828 eV
Slope with gap frozen at 300 K value = 1.12452 eV
Slope of ln(n_i^2), no T^3 division = 1.27846 eV
Slope of ln(n_i), no T division = 0.63923 eV
Excess of Arrhenius intercept = 2.9547 (no unit)
Apparent prefactor / true C = 19.20 (no unit)
n_i at 290 K = 4.36944e+09 cm^-3
n_i at 300 K = 1.02362e+10 cm^-3
n_i at 310 K = 2.27551e+10 cm^-3
Gap at 290 K = 1.127042 eV
Gap at 310 K = 1.121950 eV
n_i^2/T^3 at 290 K = 7.82813e+11 cm^-6 K^-3
n_i^2/T^3 at 310 K = 1.73809e+13 cm^-6 K^-3
Log ratio of n_i^2/T^3, 310 to 290 K = 3.10023 (no unit)
1/kT difference, 290 minus 310 K = 2.58165 1/eV
Two-point slope, 290 to 310 K = 1.20087 eV
Luttinger parameters = 4.285, 0.339, 1.446 (no unit)
Spin-orbit splitting = 44 meV
Hole DOS mass in six-band model, 300 K = 1.034 m_e
Mean hole energy in six-band model = 47.62 meV
Slope shift, hole bands = 8.84 meV
Electron non-parabolicity = 0.5 1/eV
Slope shift, electron bands = 1.22 meV
Size, transverse mass following gap = 1.76 meV
Size, 5% error of dEg/dT = 3.82 meV
Relative Fermi-Dirac correction = 1.3e-10 (no unit)
Slope with both band shifts = 1.2110 eV
success
```
